# Choosing isotopic masses for impulsive alignment and rotational revivals: verification in Python

```python
"""Impulsive alignment of a rigid linear molecule.

Result under test: after a kick exp(i P cos^2 theta), the rotor with energies
h c B J(J+1) revives at T = 1/(2 B c). The alignment signal minus its time
average changes sign at T/2. At T/4 even-J and odd-J parts are shifted by
opposite quarter cycles, so in a warm gas the spin weights of even and odd J
determine how far the two parts cancel there.

B: rotational constant; P: dimensionless kick strength; M: projection of J;
S = <cos^2 theta>; D = S minus its time average; chi_J: coherence of J and J+2
multiplied by its cos^2 matrix element; g_even, g_odd: nuclear-spin weights.
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import lpmv

B_CM = 1.0
TEMPERATURE = 50.0
DELTA_ALPHA = 10.0
FWHM_PS = 0.05
KICK = 2.0
J_MAX = 50       # basis limit
J_POP = 30       # highest J in the initial thermal ensemble

B_JOULE = const.h * const.c * 100 * B_CM
W = B_JOULE / const.hbar * 1e-12              # B/hbar in rad/ps
T_REV = 1e12 / (2 * 100 * B_CM * const.c)     # ps
SIGMA = FWHM_PS / (2 * np.sqrt(2 * np.log(2)))


def cos2_block(m, parity, j_max=J_MAX):
    """J values, diagonal and off-diagonal of cos^2 for one M and J parity."""
    start = m if m % 2 == parity else m + 1
    j = np.arange(start, j_max + 1, 2)

    def a(n):
        return np.sqrt((n**2 - m**2) / (4 * n**2 - 1))
    return j, a(j)**2 + a(j + 1)**2, (a(j + 1) * a(j + 2))[:-1]


def pulse_matrix(j, diag, off, kick, sigma=0.0):
    """Pulse propagator referred to the pulse centre; sigma=0 is the kick."""
    lam, vec = eigh_tridiagonal(diag, off)
    if sigma == 0:
        return (vec * np.exp(1j * kick * lam)) @ vec.T
    steps, t_end = 80, 5 * sigma
    dt = 2 * t_end / steps
    energy = W * j * (j + 1)
    half = np.exp(-0.5j * energy * dt)[:, None]
    u = np.eye(len(j), dtype=complex)
    for t in -t_end + dt * (np.arange(steps) + 0.5):
        part = kick * dt * np.exp(-t**2 / (2 * sigma**2))
        part /= sigma * np.sqrt(2 * np.pi)
        u = half * ((vec * np.exp(1j * part * lam)) @ (vec.T @ (half * u)))
    return np.exp(1j * energy * t_end)[:, None] * u


def block_signal(m, parity, weights, kick, sigma=0.0, j_max=J_MAX):
    """Time average and chi_J for initial populations weights[J] at fixed M."""
    j, diag, off = cos2_block(m, parity, j_max)
    u = pulse_matrix(j, diag, off, kick, sigma)
    rho = (u * weights[j]) @ u.conj().T
    chi = np.zeros(j_max + 1, dtype=complex)
    chi[j[:-1]] = off * np.diagonal(rho, 1)
    return np.sum(diag * np.diagonal(rho).real), chi


def boltzmann(temp, j_max=J_MAX):
    j = np.arange(j_max + 1)
    w = np.exp(-B_JOULE * j * (j + 1) / (const.k * temp))
    return np.where(j <= J_POP, w, 0.0)


def ensemble(parity, temp, kick, sigma=0.0, j_max=J_MAX):
    """Normalised thermal result for one J parity, and its partition sum."""
    w = boltzmann(temp, j_max)
    j = np.arange(j_max + 1)
    z = np.sum(((2 * j + 1) * w)[j % 2 == parity])
    mean, chi = 0.0, np.zeros(j_max + 1, dtype=complex)
    for m in range(J_POP + 1):
        s, c = block_signal(m, parity, w / z, kick, sigma, j_max)
        factor = 1 if m == 0 else 2
        mean += factor * s
        chi += factor * c
    return mean, chi, z


def oscillation(chi, t_ps):
    """D(t) from the coherences."""
    omega = W * (4 * np.arange(len(chi)) + 6)
    return 2 * np.real(np.exp(1j * np.outer(t_ps, omega)) @ chi)


def mixture(g_even, g_odd, even, odd):
    """Time average and coherences of the spin-weighted mixture."""
    pe = g_even * even[2] / (g_even * even[2] + g_odd * odd[2])
    return (pe * even[0] + (1 - pe) * odd[0],
            pe * even[1] + (1 - pe) * odd[1], pe)


# Matrix elements and kick amplitudes against angular quadrature.
xq, wq = np.polynomial.legendre.leggauss(100)


def theta_function(j, m, x):
    norm = (2 * j + 1) / 2 * factorial(j - m) / factorial(j + m)
    return np.sqrt(norm) * lpmv(m, j, x)


for m in range(4):
    for parity in (0, 1):
        j, diag, off = cos2_block(m, parity)
        f = np.array([theta_function(int(n), m, xq) for n in j[:6]])
        quad = (f * wq * xq**2) @ f.T
        band = np.diag(diag[:6]) + np.diag(off[:5], 1) + np.diag(off[:5], -1)
        assert np.allclose(quad, band, atol=1e-11)
        quad_kick = (f * wq * np.exp(1j * KICK * xq**2)) @ f.T
        full_kick = pulse_matrix(j, diag, off, KICK)
        assert np.allclose(quad_kick, full_kick[:6, :6], atol=1e-10)
        # Inversion sends x to -x and phi to phi + pi.
        for n in j[:6]:
            inverted = (-1)**m * theta_function(int(n), m, -xq)
            expected = (-1)**int(n) * theta_function(int(n), m, xq)
            assert np.allclose(inverted, expected, atol=1e-10)

# Revivals on a Legendre grid, with the kinetic operator from differentiation.
NG = 40
x, w = np.polynomial.legendre.leggauss(NG)
bary = (-1.0)**np.arange(NG) * np.sqrt((1 - x**2) * w)
gap = x[:, None] - x[None, :] + np.eye(NG)
deriv = bary[None, :] / bary[:, None] / gap
np.fill_diagonal(deriv, 0.0)
np.fill_diagonal(deriv, -deriv.sum(axis=1))
grad = np.sqrt(w * (1 - x**2))[:, None] * deriv / np.sqrt(w)[None, :]
kin, modes = np.linalg.eigh(grad.T @ grad)


def grid_states(j0, t_ps):
    psi = np.sqrt(w) * x**j0
    psi = psi / np.linalg.norm(psi) * np.exp(1j * KICK * x**2)
    phases = np.exp(-1j * B_JOULE / const.hbar * np.outer(kin, t_ps * 1e-12))
    return psi, modes @ (phases * (modes.T @ psi)[:, None])


def grid_signal(j0, t_ps):
    return (x**2) @ np.abs(grid_states(j0, t_ps)[1])**2


t_test = T_REV * np.array([0.0, 0.013, 0.071, 0.118, 0.203])
grid_return_error = 0.0
for j0 in (0, 1):
    start, later = grid_states(j0, np.array([T_REV]))
    error = np.max(np.abs(later[:, 0] - start))
    grid_return_error = max(grid_return_error, error)
    one = np.zeros(J_MAX + 1)
    one[j0] = 1.0
    mean, chi = block_signal(0, j0, one, KICK)
    s0 = grid_signal(j0, t_test)
    assert np.allclose(s0, mean + oscillation(chi, t_test), atol=1e-7)
    s_half = grid_signal(j0, t_test + T_REV / 2)
    assert np.allclose(s_half - mean, -(s0 - mean), atol=1e-7)
    omega = W * (4 * np.arange(J_MAX + 1) + 6)
    quadrature = 2 * np.imag(np.exp(1j * np.outer(t_test, omega)) @ chi)
    sign = 1 if j0 == 0 else -1
    s_quarter = grid_signal(j0, t_test + T_REV / 4)
    assert np.allclose(s_quarter, mean + sign * quadrature, atol=1e-7)
assert grid_return_error < 1e-7

# Thermal ensembles, basis convergence and the isotropic value at the kick.
ens = [ensemble(p, TEMPERATURE, KICK) for p in (0, 1)]
for p in (0, 1):
    big = ensemble(p, TEMPERATURE, KICK, j_max=70)
    assert abs(big[0] - ens[p][0]) < 1e-10
    assert np.max(np.abs(big[1][:J_MAX + 1] - ens[p][1])) < 1e-10
    assert abs(ens[p][0] + oscillation(ens[p][1], [0.0])[0] - 1 / 3) < 1e-10


# Linear response against the part of the full result that is odd in P.
def linear_amplitudes(parity, kick):
    rho = boltzmann(TEMPERATURE, J_MAX + 2) / ens[parity][2]
    j = np.arange(J_MAX + 1)
    a = 4 * kick / 15 * (rho[:-2] - rho[2:]) * (j + 1) * (j + 2) / (2 * j + 3)
    return np.where(j % 2 == parity, a, 0.0)


for p in (0, 1):
    small = 1e-3
    plus = ensemble(p, TEMPERATURE, small)[1]
    minus = ensemble(p, TEMPERATURE, -small)[1]
    a = linear_amplitudes(p, small)
    assert np.max(np.abs((plus - minus) / 2 + 0.5j * a)) < 1e-4 * np.max(a)


# Spin weights by diagonalising the exchange of two nuclei.
def spin_counts(n):
    swap = np.zeros((n * n, n * n))
    for i in range(n):
        for k in range(n):
            swap[k * n + i, i * n + k] = 1
    ev = np.linalg.eigvalsh(swap)
    return int(np.sum(ev > 0.5)), int(np.sum(ev < -0.5))


for n in (1, 2, 3, 4):
    spin = (n - 1) / 2
    assert spin_counts(n) == ((spin + 1) * n, spin * n)
s0, a0 = spin_counts(1)
s1, a1 = spin_counts(3)
sh, ah = spin_counts(2)
cases = [("I=0 bosons, symmetric electrons", s0, a0),
         ("I=0 bosons, antisymmetric electrons", a0, s0),
         ("I=1 bosons, symmetric electrons", s1, a1),
         ("I=1/2 fermions, symmetric electrons", ah, sh),
         ("unlike nuclei", 1, 1)]

frac = np.linspace(0, 1.125, 4501)
time = frac * T_REV
near_quarter = np.abs(frac - 0.25) <= 0.125
near_half = np.abs(frac - 0.5) <= 0.125
d_even, d_odd = [oscillation(e[1], time) for e in ens]
iq = int(np.argmin(np.abs(frac - 0.25)))
assert d_even[iq] < 0 < d_odd[iq]
residual = (np.max(np.abs(d_even + d_odd)[near_quarter])
            / np.max(np.abs(d_odd[near_quarter])))
assert residual < 0.15      # warm-ensemble approximation, not an identity


def swing_ratio(d):
    return np.ptp(d[near_quarter]) / np.ptp(d[near_half])


rows = []
for label, ge, go in cases:
    mean, chi, pe = mixture(ge, go, *ens)
    d = oscillation(chi, time)
    kappa = (go - ge) / (go + ge)
    ratio = d[iq] / d_odd[iq]
    assert abs(ratio - kappa) < 0.1     # finite-temperature correction
    rows.append((label, ge, go, kappa, ratio, mean + d[iq], swing_ratio(d)))

mean, chi, p_even = mixture(1, 1, *ens)
signal = mean + oscillation(chi, time)
warm_ratio = rows[-1][-1]
cold = [ensemble(p, 1.0, KICK) for p in (0, 1)]
cold_mean, cold_chi, cold_pe = mixture(1, 1, *cold)
cold_ratio = swing_ratio(oscillation(cold_chi, time))
assert warm_ratio < 0.15 and cold_ratio > 0.3

# Finite pulses must approach the kick when shortened at fixed P.
pulse_errors = []
for sigma in (SIGMA, SIGMA / 2):
    finite = [ensemble(p, TEMPERATURE, KICK, sigma) for p in (0, 1)]
    fm, fc, _ = mixture(1, 1, *finite)
    pulse_errors.append(np.max(np.abs(fm + oscillation(fc, time) - signal)))
assert pulse_errors[0] < 0.03 and pulse_errors[1] < 0.6 * pulse_errors[0]

au_time = const.physical_constants["atomic unit of time"][0]
au_field = const.physical_constants["atomic unit of electric field"][0]
hartree = const.physical_constants["Hartree energy"][0]
B_AU = B_JOULE / hartree
T_AU = T_REV * 1e-12 / au_time
assert abs(T_AU * B_AU / np.pi - 1) < 1e-8
area = SIGMA * 1e-12 / au_time * np.sqrt(2 * np.pi)
field = np.sqrt(4 * KICK / (DELTA_ALPHA * area))
intensity = 0.5 * const.epsilon_0 * const.c * (field * au_field)**2 * 1e-4

print(f"B = {B_CM:.3f} cm^-1 = {B_AU:.5e} hartree")
print(f"temperature = {TEMPERATURE:.1f} K")
print(f"kT/(hcB) = {const.k * TEMPERATURE / B_JOULE:.3f}")
print(f"polarisability anisotropy = {DELTA_ALPHA:.1f} atomic units")
print(f"kick strength P = {KICK:.2f} (dimensionless)")
print(f"intensity FWHM = {FWHM_PS:.3f} ps, sigma = {SIGMA:.5f} ps")
print(f"peak field = {field:.5f} atomic units")
print(f"peak intensity = {intensity:.3e} W/cm^2")
print(f"full revival T = {T_REV:.4f} ps = {T_AU:.5e} atomic units")
print(f"T/4 = {T_REV / 4:.4f} ps, T/2 = {T_REV / 2:.4f} ps")
print(f"basis J limit = {J_MAX}, highest initial J = {J_POP}")
print(f"omega_J sigma at J=10 = {W * 46 * SIGMA:.4f} rad")
jb, db, ob = cos2_block(0, 0)
for i in range(3):
    print(f"M=0 J={jb[i]}: diagonal {db[i]:.6f}, to J+2 {ob[i]:.6f}")
print(f"grid state return error at T = {grid_return_error:.1e}")
print(f"even-J population, equal weights = {p_even:.6f}")
print(f"time-averaged S, equal weights = {mean:.5f}")
for name, centre in (("kick", 0.0), ("half", 0.5), ("full", 1.0)):
    idx = np.where(np.abs(frac - centre) <= 0.125)[0]
    hi, lo = idx[np.argmax(signal[idx])], idx[np.argmin(signal[idx])]
    print(f"{name} max S = {signal[hi]:.5f} at {time[hi]:.4f} ps")
    print(f"{name} min S = {signal[lo]:.5f} at {time[lo]:.4f} ps")
for value in (0.0, 0.25, 0.5, 0.75, 1.0):
    i = int(np.argmin(np.abs(frac - value)))
    print(f"t/T={value:.2f}: S even {ens[0][0] + d_even[i]:.5f}, "
          f"odd {ens[1][0] + d_odd[i]:.5f}, equal {signal[i]:.5f}")
print(f"D at T/4: even {d_even[iq]:.5f}, odd {d_odd[iq]:.5f}")
print(f"linear D at T/4: even {-linear_amplitudes(0, KICK).sum():.5f}, "
      f"odd {linear_amplitudes(1, KICK).sum():.5f}")
print(f"largest |D_even+D_odd|/max|D_odd| near T/4 = {residual:.5f}")
for label, ge, go, kappa, ratio, sq, swing in rows:
    print(f"{label}: g_even:g_odd = {ge}:{go}")
    print(f"  kappa {kappa:.4f}, D/D_odd {ratio:.4f}, S(T/4) {sq:.5f}, "
          f"quarter/half swing {swing:.4f}")
print(f"1 K, equal weights: even-J population = {cold_pe:.4f}")
print(f"1 K, equal weights: quarter/half swing = {cold_ratio:.4f}")
print(f"largest post-pulse S error of kick, {FWHM_PS:.3f} ps = {pulse_errors[0]:.6f}")
print(f"largest post-pulse S error of kick, {FWHM_PS / 2:.3f} ps = {pulse_errors[1]:.6f}")
print("OK")
```

Output:

```
B = 1.000 cm^-1 = 4.55634e-06 hartree
temperature = 50.0 K
kT/(hcB) = 34.752
polarisability anisotropy = 10.0 atomic units
kick strength P = 2.00 (dimensionless)
intensity FWHM = 0.050 ps, sigma = 0.02123 ps
peak field = 0.01907 atomic units
peak intensity = 1.276e+13 W/cm^2
full revival T = 16.6782 ps = 6.89500e+05 atomic units
T/4 = 4.1696 ps, T/2 = 8.3391 ps
basis J limit = 50, highest initial J = 30
omega_J sigma at J=10 = 0.1840 rad
M=0 J=0: diagonal 0.333333, to J+2 0.298142
M=0 J=2: diagonal 0.523810, to J+2 0.255551
M=0 J=4: diagonal 0.506494, to J+2 0.252136
grid state return error at T = 1.4e-13
even-J population, equal weights = 0.500000
time-averaged S, equal weights = 0.33737
kick max S = 0.39991 at 0.2669 ps
kick min S = 0.32834 at 0.8631 ps
half max S = 0.40333 at 8.0848 ps
half min S = 0.27482 at 8.6060 ps
full max S = 0.39991 at 16.9451 ps
full min S = 0.27140 at 16.4239 ps
t/T=0.00: S even 0.33333, odd 0.33333, equal 0.33333
t/T=0.25: S even 0.25995, odd 0.41438, equal 0.33716
t/T=0.50: S even 0.34158, odd 0.34121, equal 0.34140
t/T=0.75: S even 0.41497, odd 0.26017, equal 0.33757
t/T=1.00: S even 0.33333, odd 0.33333, equal 0.33333
D at T/4: even -0.07751, odd 0.07710
linear D at T/4: even -0.07908, odd 0.07864
largest |D_even+D_odd|/max|D_odd| near T/4 = 0.01998
I=0 bosons, symmetric electrons: g_even:g_odd = 1:0
  kappa -1.0000, D/D_odd -1.0052, S(T/4) 0.25995, quarter/half swing 0.8911
I=0 bosons, antisymmetric electrons: g_even:g_odd = 0:1
  kappa 1.0000, D/D_odd 1.0000, S(T/4) 0.41438, quarter/half swing 0.8910
I=1 bosons, symmetric electrons: g_even:g_odd = 6:3
  kappa -0.3333, D/D_odd -0.3368, S(T/4) 0.31142, quarter/half swing 0.2971
I=1/2 fermions, symmetric electrons: g_even:g_odd = 1:3
  kappa 0.5000, D/D_odd 0.4987, S(T/4) 0.37577, quarter/half swing 0.4454
unlike nuclei: g_even:g_odd = 1:1
  kappa 0.0000, D/D_odd -0.0026, S(T/4) 0.33716, quarter/half swing 0.0045
1 K, equal weights: even-J population = 0.8557
1 K, equal weights: quarter/half swing = 0.7970
largest post-pulse S error of kick, 0.050 ps = 0.000368
largest post-pulse S error of kick, 0.025 ps = 0.000096
OK
```
